# Gas residence time in a pumped reactor fed in sccm: a program that tests the result

```python
"""Mean residence time of gas in a pumped reactor.

Result under test:  tau = (p V / (p0 Phi)) * (T0 / T)
  p, V, T : pressure, volume and temperature of the gas in the reactor
  Phi     : feed in sccm (cm^3 per minute at p0 = 1 atm, T0 = 273.15 K)
For 10 mTorr, 30 litre, 100 sccm and T = T0 this should be near 0.24 s.
The tests count molecules: they integrate filling and washout in time, and
follow molecules through a row of cells with adjustable back-mixing.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import expm

T0 = const.zero_Celsius
ATM_TORR = const.atm / const.torr
BAR_TORR = const.bar / const.torr
LOSCHMIDT = const.value("Loschmidt constant (273.15 K, 101.325 kPa)")


def throughput(flow_sccm, standard_torr=ATM_TORR):
    """Feed as pressure times volume per time, in Torr litre/s."""
    return standard_torr * flow_sccm * 1e-3 / 60.0


def residence_time(p_torr, volume_l, flow_sccm, temp, standard_torr=ATM_TORR):
    """Derived formula, in seconds."""
    return p_torr * volume_l / throughput(flow_sccm, standard_torr) * T0 / temp


def molecules_per_second(flow_sccm):
    """Molecular feed from the tabulated number density of standard gas."""
    return LOSCHMIDT * flow_sccm * 1e-6 / 60.0


def fill_and_washout(volume_l, speed_l_s, flow_sccm, temp):
    """Integrate in time; return final pressure (Torr) and mean stay (s).

    State: molecules in the reactor (initially none), fraction of a tagged
    group still inside, and time integral of that fraction.
    """
    feed = molecules_per_second(flow_sccm)
    rate = speed_l_s / volume_l

    def derivative(_, state):
        number, tagged, _stay = state
        return [feed - rate * number, -rate * tagged, tagged]

    solution = solve_ivp(derivative, (0.0, 35.0 / rate), [0.0, 1.0, 0.0],
                         method="DOP853", rtol=1e-9,
                         atol=[1e-10 * feed, 1e-12, 1e-12])
    number, _, stay = solution.y[:, -1]
    pressure = number * const.k * temp / (volume_l * 1e-3) / const.torr
    return pressure, stay


def row_of_cells(number, feed, back_mixing, time_unit, cells=10):
    """Newly fed gas: return mean stay (s) and fraction left after time_unit.

    Equal cells hold equal numbers of molecules. Feed enters the first cell
    and leaves from the last; back_mixing is the exchange flow between
    neighbouring cells divided by the feed.
    """
    per_cell = number / cells
    exchange = back_mixing * feed
    rates = np.zeros((cells, cells))
    for i in range(cells - 1):
        forward = (feed + exchange) / per_cell
        backward = exchange / per_cell
        rates[i, i] -= forward
        rates[i + 1, i] += forward
        rates[i + 1, i + 1] -= backward
        rates[i, i + 1] += backward
    rates[-1, -1] -= feed / per_cell
    steps_per_unit, units = 500, 30
    step = time_unit / steps_per_unit
    propagator = expm(rates * step)
    population = np.zeros(cells)
    population[0] = 1.0
    survival = [1.0]
    for _ in range(steps_per_unit * units):
        population = propagator @ population
        survival.append(population.sum())
    return simpson(np.array(survival), dx=step), survival[steps_per_unit]


# Formula against time integration for unrelated reactors
largest_error = 0.0
for volume, speed, flow, temp in [(30.0, 80.0, 100.0, T0),
                                  (12.0, 200.0, 45.0, 350.0),
                                  (55.0, 33.0, 260.0, 600.0)]:
    pressure, stay = fill_and_washout(volume, speed, flow, temp)
    error = abs(residence_time(pressure, volume, flow, temp) / stay - 1.0)
    largest_error = max(largest_error, error)
assert largest_error < 1e-6

# Worked example
P, V, FLOW = 0.010, 30.0, 100.0
tau = residence_time(P, V, FLOW, T0)
stock = P * const.torr * V * 1e-3 / (const.k * T0)
feed_rate = molecules_per_second(FLOW)
pump_speed = V / tau
reached_pressure, simulated_stay = fill_and_washout(V, pump_speed, FLOW, T0)
assert abs(reached_pressure / P - 1.0) < 1e-6
assert abs(simulated_stay / tau - 1.0) < 1e-6
assert abs(tau - 0.24) < 0.005

# Mean stay is independent of mixing; the fraction left is not
mixing_results = []
for mixing in (0.0, 3.0, 3000.0):
    mean_stay, left = row_of_cells(stock, feed_rate, mixing, tau)
    assert abs(mean_stay / tau - 1.0) < 1e-4
    mixing_results.append((mixing, mean_stay, left))
assert abs(mixing_results[-1][2] - np.exp(-1.0)) < 2e-3
assert mixing_results[0][2] - np.exp(-1.0) > 0.05

# Warmer gas at the same pressure and feed leaves the reactor at a higher
# volume flow; V / tau is the pumping speed at the reactor, for gas at temp
warm = {}
for temp in (300.0, 600.0):
    warm[temp] = residence_time(P, V, FLOW, temp)
    p_warm, stay_warm = fill_and_washout(V, V / warm[temp], FLOW, temp)
    assert abs(p_warm / P - 1.0) < 1e-6
    assert abs(stay_warm / warm[temp] - 1.0) < 1e-6
tau_bar = residence_time(P, V, FLOW, T0, BAR_TORR)
assert abs(tau_bar / tau - 1.0) < 0.02

print(f"reactor pressure                    {P * 1e3:.1f} mTorr")
print(f"reactor volume                      {V:.1f} litre")
print(f"feed                                {FLOW:.1f} sccm")
print(f"standard temperature T0             {T0:.2f} K")
print(f"standard pressure p0                {ATM_TORR:.2f} Torr")
print(f"p V                                 {P * V:.4f} Torr litre")
print(f"p0 Phi                              {throughput(FLOW):.4f} Torr litre/s")
print(f"molecules in reactor at T0          {stock:.4e}")
print(f"molecules fed per second            {feed_rate:.4e} 1/s")
print(f"residence time at T0, formula       {tau:.4f} s")
print(f"residence time at T0, formula       {tau * 1e3:.1f} ms")
print(f"residence time at T0, washout       {simulated_stay:.4f} s")
print(f"required pump speed at T0           {pump_speed:.1f} litre/s")
print(f"pressure reached with that pump     {reached_pressure * 1e3:.4f} mTorr")
for temp, value in warm.items():
    print(f"residence time at {temp:.0f} K             {value:.4f} s")
print(f"residence time at T0, 1 bar standard {tau_bar:.4f} s")
print(f"exp(-1)                             {np.exp(-1.0):.4f}")
print("row of 10 cells: back-mixing/feed, mean stay, fraction of newly fed gas left after tau")
for mixing, mean_stay, left in mixing_results:
    print(f"  {mixing:7.1f}   {mean_stay:.4f} s   {left:.4f}")
print(f"largest relative error, 3 reactors  {largest_error:.1e}")
print("no test failed")
```

Printed output:

```
reactor pressure                    10.0 mTorr
reactor volume                      30.0 litre
feed                                100.0 sccm
standard temperature T0             273.15 K
standard pressure p0                760.00 Torr
p V                                 0.3000 Torr litre
p0 Phi                              1.2667 Torr litre/s
molecules in reactor at T0          1.0606e+19
molecules fed per second            4.4780e+19 1/s
residence time at T0, formula       0.2368 s
residence time at T0, formula       236.8 ms
residence time at T0, washout       0.2368 s
required pump speed at T0           126.7 litre/s
pressure reached with that pump     10.0000 mTorr
residence time at 300 K             0.2156 s
residence time at 600 K             0.1078 s
residence time at T0, 1 bar standard 0.2400 s
exp(-1)                             0.3679
row of 10 cells: back-mixing/feed, mean stay, fraction of newly fed gas left after tau
      0.0   0.2368 s   0.4579
      3.0   0.2368 s   0.3831
   3000.0   0.2368 s   0.3679
largest relative error, 3 reactors  1.8e-14
no test failed
```
